# Relaxed pCCD Orbital Gradients from Sparse Response Densities: test program

```python
"""
Pair coupled cluster doubles (pCCD): Lagrangian, left equations, densities, orbital gradient.

Result under test: with L = <0|(1+Z) exp(-T) H exp(T)|0>, T = sum t_ia Pa+ Pi,
Z = sum z_ia Pi+ Pa, the derivative of the re-solved pCCD energy for the orbital
rotation phi' = phi exp(kappa) is g = F - F^T for ALL orbital pairs, where F needs
only the sparse response densities
    N_p = <pair number>, Pi_pq = <Pp+ Pq>, M_pq = <N_p N_q> (p != q).
i, j: occupied; a, b: virtual. J_pq = (pp|qq), K_pq = (pq|pq), G = 2J - K.
Energies and gradients are in hartree (gradients per radian).
Molecule: water, 6-31G, oxygen core orbital frozen at its Hartree-Fock form.
"""
from itertools import combinations
import numpy as np
import scipy.sparse as sp
from scipy.constants import physical_constants
from scipy.linalg import expm, expm_frechet
from scipy.optimize import minimize
from pyscf import gto, scf, ao2mo

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(7)

# ---------------------------------------------------------------- integrals
mol = gto.M(atom="O; H 1 0.96; H 1 0.96 2 104.5", basis="6-31g", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-13
mf.kernel()
assert mf.converged
core, active = mf.mo_coeff[:, :1], mf.mo_coeff[:, 1:]
n = active.shape[1]
o = mol.nelectron // 2 - 1
v = n - o
dm_core = 2 * core @ core.T
h_ao = mf.get_hcore()
v_core = np.asarray(mf.get_veff(mol, dm_core))
e_core = mol.energy_nuc() + np.sum(dm_core * (h_ao + 0.5 * v_core))
h_hf = active.T @ (h_ao + v_core) @ active
eri_hf = ao2mo.restore(1, ao2mo.kernel(mol, active), n)


def rotate(h, eri, u):
    """Integrals in the orbitals phi' = phi u."""
    for _ in range(4):
        eri = np.tensordot(eri, u, axes=(0, 0))
    return u.T @ h @ u, eri


# ---------------------------------------------------------------- derived pCCD formulas
def pair_data(h, eri):
    J = np.einsum("ppqq->pq", eri)
    K = np.einsum("pqpq->pq", eri)
    G = 2 * J - K
    f = np.diag(h) + G[:, :o].sum(axis=1)
    e0 = np.sum(np.diag(h)[:o] + f[:o])
    D = 2 * (f[None, o:] - f[:o, None] - G[:o, o:])
    return e0, D, K


def residual(t, data):
    _, D, K = data
    k = K[:o, o:]
    x, y = (k * t).sum(axis=1), (k * t).sum(axis=0)
    return (k + D * t + t @ K[o:, o:] + K[:o, :o] @ t + t @ k.T @ t
            - 2 * t * (x[:, None] + y[None, :]) + 2 * k * t * t)


def left_matrix(t, data):
    """Matrix A of the linear left equations K_ov + A z = 0."""
    _, D, K = data
    k = K[:o, o:]
    x, y = (k * t).sum(axis=1), (k * t).sum(axis=0)
    A = np.zeros((o, v, o, v))
    for i in range(o):
        A[i, :, i, :] += (K[o:, o:] + t.T @ k).T - 2 * np.outer(k[i], t[i])
    for a in range(v):
        A[:, a, :, a] += K[:o, :o] + k @ t.T - 2 * np.outer(k[:, a], t[:, a])
    A = A.reshape(o * v, o * v)
    diagonal = D - 2 * x[:, None] - 2 * y[None, :] + 4 * k * t
    A[np.diag_indices(o * v)] += diagonal.ravel()
    return A


def solve_amplitudes(data):
    _, D, K = data
    k, kd = K[:o, o:], np.diag(K)
    t = -k / (D + kd[:o, None] + kd[None, o:])
    for _ in range(40):
        r = residual(t, data)
        if np.abs(r).max() < 1e-12:
            break
        t = t - np.linalg.solve(left_matrix(t, data).T, r.ravel()).reshape(o, v)
    return t


def solve_left(t, data):
    k = data[2][:o, o:]
    return np.linalg.solve(left_matrix(t, data), -k.ravel()).reshape(o, v)


def energy(t, data):
    return data[0] + np.sum(data[2][:o, o:] * t)


def densities(t, z):
    X = z * t
    si, sa = X.sum(axis=1), X.sum(axis=0)
    N = np.concatenate([1 - si, sa])
    Pi = np.zeros((n, n))
    Pi[:o, :o] = t @ z.T
    Pi[o:, o:] = z.T @ t
    Pi[o:, :o] = z.T
    Pi[:o, o:] = t + t @ z.T @ t - 2 * t * (si[:, None] + sa[None, :]) + 2 * X * t
    np.fill_diagonal(Pi, N)
    M = np.zeros((n, n))
    M[:o, :o] = 1 - si[:, None] - si[None, :]
    M[:o, o:] = sa[None, :] - X
    M[o:, :o] = M[:o, o:].T
    np.fill_diagonal(M, 0)
    return N, Pi, M


def orbital_gradient(h, eri, t, z):
    N, Pi, M = densities(t, z)
    exchange = np.einsum("rpqp->rqp", eri)
    coulomb = np.einsum("rqpp->rqp", eri)
    F = 4 * (h * N[None, :]
             + np.einsum("rqp,pq->rq", exchange, 0.5 * (Pi + Pi.T) - M)
             + 2 * np.einsum("rqp,pq->rq", coulomb, M))
    return F - F.T


def energy_gradient(h, eri):
    data = pair_data(h, eri)
    t = solve_amplitudes(data)
    z = solve_left(t, data)
    return energy(t, data), orbital_gradient(h, eri, t, z), t, z


# ---------------------------------------------------------------- explicit determinant space
strings = list(combinations(range(n), o))
position = {s: m for m, s in enumerate(strings)}
dim = len(strings)


def one_spin_operators():
    """Matrices of a_p+ a_q on the strings of one spin, with fermion signs."""
    entries = {(p, q): ([], [], []) for p in range(n) for q in range(n)}
    for col, occ in enumerate(strings):
        for q in occ:
            rest = [m for m in occ if m != q]
            for p in range(n):
                if p in rest:
                    continue
                swaps = sum(m < q for m in rest) + sum(m < p for m in rest)
                rows_, cols_, vals_ = entries[p, q]
                rows_.append(position[tuple(sorted(rest + [p]))])
                cols_.append(col)
                vals_.append((-1.0) ** swaps)
    return {key: sp.csr_matrix((e[2], (e[0], e[1])), shape=(dim, dim))
            for key, e in entries.items()}


A1 = one_spin_operators()
pair_op = {key: m.multiply(m).tocsr() for key, m in A1.items()}  # alpha times beta hop


def pair_excitation(c):
    total = sp.csr_matrix((dim, dim))
    for i in range(o):
        for a in range(v):
            total = total + c[i, a] * pair_op[o + a, i]
    return total


def exp_action(matrix, vector):
    result, term = vector.copy(), vector.copy()
    for order in range(1, o + 1):          # pair excitations are nilpotent
        term = matrix @ term / order
        result = result + term
    return result


def explicit_densities(t, z):
    """Full spin-summed one- and two-body densities from the left and right states."""
    ref = np.zeros(dim)
    ref[0] = 1.0
    T = pair_excitation(t)
    right = exp_action(T, ref)
    left = exp_action(-T.T, ref + pair_excitation(z) @ ref)
    R, L = sp.diags(right).tocsr(), sp.diags(left).tocsr()
    V, W, g1 = [], [], np.zeros((n, n))
    for p in range(n):
        for q in range(n):
            ket = A1[p, q] @ R + R @ A1[p, q].T
            bra = A1[q, p] @ L + L @ A1[q, p].T
            g1[p, q] = left @ ket.diagonal()
            V.append(ket.reshape((1, dim * dim)))
            W.append(bra.reshape((1, dim * dim)))
    V, W = sp.vstack(V).tocsr(), sp.vstack(W).tocsr()
    g2 = (W @ V.T).toarray().reshape(n, n, n, n)
    g2 = g2 - np.einsum("qr,ps->pqrs", np.eye(n), g1)
    return g1, g2


def explicit_lagrangian(h, eri, t, z):
    g1, g2 = explicit_densities(t, z)
    return np.sum(h * g1) + 0.5 * np.sum(eri * g2)


def pair_ci_energy(h, eri):
    """Lowest eigenvalue of H among all doubly occupied determinants."""
    H = np.zeros((dim, dim))
    for p in range(n):
        for q in range(n):
            if p != q:
                H += eri[p, q, p, q] * pair_op[p, q].toarray()
    for m, occ in enumerate(strings):
        H[m, m] = sum(2 * h[p, p] for p in occ) + sum(
            2 * eri[p, p, q, q] - eri[p, q, q, p] for p in occ for q in occ)
    return np.linalg.eigvalsh(H)[0]


def random_rotation(size):
    k = size * rng.standard_normal((n, n))
    return expm(np.tril(k, -1) - np.tril(k, -1).T)


# ---------------------------------------------------------------- tests at arbitrary t and z
h_r, eri_r = rotate(h_hf, eri_hf, random_rotation(0.05))
data_r = pair_data(h_r, eri_r)
t_r = 0.2 * rng.standard_normal((o, v))
z_r = 0.2 * rng.standard_normal((o, v))
g1, g2 = explicit_densities(t_r, z_r)
L_explicit = np.sum(h_r * g1) + 0.5 * np.sum(eri_r * g2)
L_formula = energy(t_r, data_r) + np.sum(z_r * residual(t_r, data_r))
err_L = abs(L_explicit - L_formula)
assert err_L < 1e-9

N, Pi, M = densities(t_r, z_r)
g2_sparse = np.zeros((n, n, n, n))
pattern = np.zeros((n, n, n, n), dtype=bool)
for p in range(n):
    for q in range(n):
        pattern[p, q, p, q] = pattern[p, p, q, q] = pattern[p, q, q, p] = True
        if p == q:
            g2_sparse[p, p, p, p] = 2 * N[p]
        else:
            g2_sparse[p, q, p, q] = 2 * Pi[p, q]
            g2_sparse[p, p, q, q] = 4 * M[p, q]
            g2_sparse[p, q, q, p] = -2 * M[p, q]
err_density = max(np.abs(g1 - np.diag(2 * N)).max(), np.abs(g2 - g2_sparse).max())
assert err_density < 1e-10

# L is quadratic in t, so a central difference has no truncation error
direction = rng.standard_normal((o, v))
step = 0.1
slope = (explicit_lagrangian(h_r, eri_r, t_r + step * direction, z_r)
         - explicit_lagrangian(h_r, eri_r, t_r - step * direction, z_r)) / (2 * step)
left_residual = data_r[2][:o, o:].ravel() + left_matrix(t_r, data_r) @ z_r.ravel()
err_left = abs(slope - left_residual @ direction.ravel())
assert err_left < 1e-8

# ---------------------------------------------------------------- orbital gradient tests
lower = np.tril(np.ones((n, n), dtype=bool), -1)
is_occ = np.arange(n) < o
blocks = {"oo": lower & np.outer(is_occ, is_occ),
          "vo": lower & np.outer(~is_occ, is_occ),
          "vv": lower & np.outer(~is_occ, ~is_occ)}


def elementary_rotation(p, q, angle):
    k = np.zeros((n, n))
    k[p, q], k[q, p] = angle, -angle
    return expm(k)


def resolved_energy(h, eri):
    data = pair_data(h, eri)
    t = solve_amplitudes(data)
    assert np.abs(residual(t, data)).max() < 1e-10
    return energy(t, data)


def numerical_gradient(h, eri, angle=1e-4):
    g = np.zeros((n, n))
    for p, q in zip(*np.nonzero(lower)):
        plus = resolved_energy(*rotate(h, eri, elementary_rotation(p, q, angle)))
        minus = resolved_energy(*rotate(h, eri, elementary_rotation(p, q, -angle)))
        g[p, q] = (plus - minus) / (2 * angle)
    return g


_, grad_r, _, _ = energy_gradient(h_r, eri_r)
err_grad_r = np.abs((grad_r - numerical_gradient(h_r, eri_r))[lower]).max()
assert err_grad_r < 2e-6          # finite-difference truncation of order angle squared
zero = np.zeros((o, v))
g_det = orbital_gradient(h_r, eri_r, zero, zero)
assert max(np.abs(g_det[blocks[b]]).max() for b in ("oo", "vv")) < 1e-10
assert np.abs(g_det[blocks["vo"]]).max() > 1e-3

e_hf, grad_hf, t_hf, z_hf = energy_gradient(h_hf, eri_hf)
assert abs(pair_data(h_hf, eri_hf)[0] + e_core - mf.e_tot) < 1e-8
num_hf = numerical_gradient(h_hf, eri_hf)
err_grad_hf = np.abs((grad_hf - num_hf)[lower]).max()
assert err_grad_hf < 2e-6
grad_no_z = orbital_gradient(h_hf, eri_hf, t_hf, zero)
err_no_z = np.abs((grad_no_z - num_hf)[lower]).max()
assert err_no_z > 1e-3


# ---------------------------------------------------------------- orbital optimization
def optimise(h, eri, allowed, scale=0.4):
    rows, cols = np.nonzero(allowed)
    for _ in range(6):
        def objective(x):
            kappa = np.zeros((n, n))
            kappa[rows, cols] = scale * x
            kappa = kappa - kappa.T
            u = expm(kappa)
            e, g, _, _ = energy_gradient(*rotate(h, eri, u))
            back = expm_frechet(kappa.T, u @ g / 2, compute_expm=False)
            return e, scale * (back - back.T)[rows, cols]

        best = minimize(objective, np.zeros(len(rows)), jac=True, method="BFGS",
                        options={"gtol": 2e-6, "maxiter": 500})
        kappa = np.zeros((n, n))
        kappa[rows, cols] = scale * best.x
        h, eri = rotate(h, eri, expm(kappa - kappa.T))
        if np.abs(energy_gradient(h, eri)[1][rows, cols]).max() < 1e-5:
            break
    return h, eri


h_ov, eri_ov = optimise(h_hf, eri_hf, blocks["vo"])
e_ov, grad_ov, t_ov, _ = energy_gradient(h_ov, eri_ov)
assert np.abs(grad_ov[blocks["vo"]]).max() < 2e-5
assert min(np.abs(grad_ov[blocks[b]]).max() for b in ("oo", "vv")) > 1e-3

# a small random rotation lets the orbitals leave the molecular symmetry
h_all, eri_all = optimise(*rotate(h_ov, eri_ov, random_rotation(0.02)), lower)
e_all, grad_all, t_all, z_all = energy_gradient(h_all, eri_all)
assert np.abs(grad_all[lower]).max() < 2e-5
assert e_ov < e_hf and e_all < e_ov - 1e-3

ci = [pair_ci_energy(*x) for x in ((h_hf, eri_hf), (h_ov, eri_ov), (h_all, eri_all))]
for e, reference in zip((e_hf, e_ov, e_all), ci):
    assert abs(e - reference) < 1e-3      # same physical root; pCCD only approximates it
for t, x in ((t_hf, (h_hf, eri_hf)), (t_ov, (h_ov, eri_ov)), (t_all, (h_all, eri_all))):
    assert np.abs(residual(t, pair_data(*x))).max() < 1e-10

hessian = []
for p, q in zip(*np.nonzero(lower)):
    gp = energy_gradient(*rotate(h_all, eri_all, elementary_rotation(p, q, 1e-3)))[1]
    gm = energy_gradient(*rotate(h_all, eri_all, elementary_rotation(p, q, -1e-3)))[1]
    hessian.append((gp - gm)[lower] / 2e-3)
hessian = np.array(hessian)
curvatures = np.linalg.eigvalsh(0.5 * (hessian + hessian.T))

# ---------------------------------------------------------------- output
print("Water, 6-31G, O-H 0.96 angstrom, angle 104.5 degree, frozen core")
print(f"active orbitals {n}, occupied {o}, virtual {v}, amplitudes {o * v}")
print(f"rotations oo, vo, vv: {[int(b.sum()) for b in blocks.values()]}")
print(f"two-body density elements: total {n**4}, in the three index patterns {int(pattern.sum())}")
print("Tests at random t and z (absolute errors)")
print(f"  Lagrangian {err_L:.1e} hartree, densities {err_density:.1e}")
print(f"  t derivative of L {err_left:.1e} hartree")
print(f"  gradient, randomly rotated orbitals, t and z solved {err_grad_r:.1e} hartree")
print("Hartree-Fock orbitals")
print(f"  Hartree-Fock energy {mf.e_tot:.6f} hartree")
print(f"  pCCD energy         {e_hf + e_core:.6f} hartree")
i, a = np.unravel_index(np.abs(t_hf).argmax(), t_hf.shape)
print(f"  largest t: active occ {i + 1}, virt {a + 1}: t {t_hf[i, a]:.6f}, z {z_hf[i, a]:.6f}")
print(f"  largest |z - t| {np.abs(z_hf - t_hf).max():.6f}")
for name, block in blocks.items():
    p, q = np.unravel_index(np.abs(grad_hf * block).argmax(), (n, n))
    print(f"  largest {name} gradient, pair ({p + 1},{q + 1}): formula {grad_hf[p, q]:.6f}, "
          f"numerical {num_hf[p, q]:.6f} hartree")
print(f"  largest gradient error with z   {err_grad_hf:.1e} hartree")
print(f"  largest gradient error with z=0 {err_no_z:.6f} hartree")
print("After occupied-virtual rotations only")
print(f"  pCCD energy {e_ov + e_core:.6f} hartree")
for name, block in blocks.items():
    print(f"  largest |{name} gradient| {np.abs(grad_ov[block]).max():.6f} hartree")
print("After all active rotations")
print(f"  pCCD energy {e_all + e_core:.6f} hartree")
print(f"  largest |gradient| {np.abs(grad_all[lower]).max():.1e} hartree")
print(f"  lowest Hessian eigenvalue {curvatures[0]:.5f} hartree")
print(f"  negative Hessian eigenvalues {int((curvatures < 0).sum())}")
occupation = 2 * densities(t_all, z_all)[0]
print("  occupied-orbital electrons", np.round(occupation[:o], 5).tolist())
print("  virtual-orbital electrons ", np.round(occupation[o:], 5).tolist())
print("pCCD minus pair-space diagonalization (microhartree)")
for name, e, reference in zip(("HF", "vo only", "all"), (e_hf, e_ov, e_all), ci):
    print(f"  {name}: {1e6 * (e - reference):.2f}")
print("Energy relative to Hartree-Fock")
for name, e in zip(("HF orbitals", "vo only", "all"), (e_hf, e_ov, e_all)):
    print(f"  {name}: {1000 * (e + e_core - mf.e_tot):.3f} millihartree")
print(f"Gain of all over vo only: {1000 * (e_ov - e_all):.3f} millihartree"
      f" = {(e_ov - e_all) * HARTREE_EV:.4f} eV")
print("OK")
```

It prints:

```
Water, 6-31G, O-H 0.96 angstrom, angle 104.5 degree, frozen core
active orbitals 12, occupied 4, virtual 8, amplitudes 32
rotations oo, vo, vv: [6, 32, 28]
two-body density elements: total 20736, in the three index patterns 408
Tests at random t and z (absolute errors)
  Lagrangian 0.0e+00 hartree, densities 2.6e-15
  t derivative of L 5.5e-14 hartree
  gradient, randomly rotated orbitals, t and z solved 6.4e-09 hartree
Hartree-Fock orbitals
  Hartree-Fock energy -75.983940 hartree
  pCCD energy         -76.017029 hartree
  largest t: active occ 4, virt 4: t -0.064979, z -0.064694
  largest |z - t| 0.000285
  largest oo gradient, pair (3,1): formula -0.001622, numerical -0.001622 hartree
  largest vo gradient, pair (6,2): formula 0.010688, numerical 0.010688 hartree
  largest vv gradient, pair (10,9): formula 0.006046, numerical 0.006046 hartree
  largest gradient error with z   3.6e-09 hartree
  largest gradient error with z=0 0.005094 hartree
After occupied-virtual rotations only
  pCCD energy -76.017069 hartree
  largest |oo gradient| 0.001620 hartree
  largest |vo gradient| 0.000005 hartree
  largest |vv gradient| 0.006056 hartree
After all active rotations
  pCCD energy -76.053322 hartree
  largest |gradient| 6.0e-06 hartree
  lowest Hessian eigenvalue 0.00072 hartree
  negative Hessian eigenvalues 0
  occupied-orbital electrons [1.97911, 1.97911, 1.99271, 1.99271]
  virtual-orbital electrons  [0.00013, 0.02017, 0.00117, 0.00673, 0.02017, 0.00673, 0.00013, 0.00117]
pCCD minus pair-space diagonalization (microhartree)
  HF: 0.11
  vo only: 0.14
  all: 9.31
Energy relative to Hartree-Fock
  HF orbitals: -33.089 millihartree
  vo only: -33.129 millihartree
  all: -69.381 millihartree
Gain of all over vo only: 36.253 millihartree = 0.9865 eV
OK
```
